# Why 1/ε∞ Gives Too Little Exchange for Localized d States

**Question.** A dielectric-dependent global hybrid sets the fraction of Fock exchange to $a=1/\varepsilon_\infty$, the inverse of the macroscopic electronic dielectric constant. Why, and under which conditions, is this too little exchange for a compact d shell in a material with a small gap, and how large is the deficit in a model where screening depends on wavevector?

## The mechanism

Atomic units are used in the algebra. The reference is static COHSEX with a screened interaction that is isotropic and diagonal in wavevector (no local fields), $W(q)=4\pi\varepsilon^{-1}(q)/q^2$. For real orbitals and one spin its self-energy has a nonlocal and a local part,

$$\Sigma_{\rm SEX}=-\sum_{j}^{\rm occ}\psi_j(\mathbf r)\psi_j(\mathbf r')W(\mathbf r-\mathbf r'),\qquad \Sigma_{\rm COH}=\tfrac12\,\delta(\mathbf r-\mathbf r')\,[W-v](0).$$

A global hybrid has the nonlocal term $-a\sum_j\psi_j\psi_j\,v$ plus local potentials. The nonlocal terms coincide if $W=av$, and $a=1/\varepsilon_\infty$ means that $\varepsilon^{-1}(q)$ is replaced at every $q$ by its value at $q\to0$. "Exchange" below means this nonlocal part.

The constant $\varepsilon_\infty$ describes the response to a slowly varying field. Two electrons in a compact d shell, such as the one computed below, are typically less than about an ångström apart, and their interaction is built from wavevectors of order the inverse shell radius. To screen wavevector $q$ the medium must make transitions with momentum transfer $q$; in a free-electron-like host these cost a kinetic energy that grows with $q$, while their total strength is fixed by a sum rule. In the model used below, when the average gap shrinks, screening at $q\to0$ grows without limit, but screening at finite $q$ is capped by its value in a metal of the same density; a small minimum gap alone need not make $\varepsilon_\infty$ large. The fraction $1/\varepsilon_\infty$ follows the first and the d shell feels the second.

## The fraction seen by a d shell

Take five real orbitals $R(r)Y_m$ with $\int r^2R^2dr=1$, held fixed. The average of $e^{i\mathbf q\cdot\mathbf s}$ over the directions of $\mathbf q$ is $j_0(qs)$, and the $q^2$ of the volume element cancels the $1/q^2$ of the Coulomb kernel:

$$W(s)=\int\!\frac{d^3q}{(2\pi)^3}\frac{4\pi\varepsilon^{-1}(q)}{q^2}e^{i\mathbf q\cdot\mathbf s}=\frac{2}{\pi}\int_0^\infty\! dq\,\varepsilon^{-1}(q)\,j_0(qs),$$

since $4\pi\cdot4\pi/8\pi^3=2/\pi$. Put $\mathbf s=\mathbf r-\mathbf r'$ and expand $e^{i\mathbf q\cdot\mathbf r}=\sum_k(2k+1)i^kj_k(qr)P_k(\hat{\mathbf q}\cdot\hat{\mathbf r})$, with the conjugate for $\mathbf r'$. The directional average of $P_k(\hat{\mathbf q}\cdot\hat{\mathbf r})P_{k'}(\hat{\mathbf q}\cdot\hat{\mathbf r}')$ is $\delta_{kk'}P_k(\cos\gamma)/(2k+1)$, with $\gamma$ the angle between $\mathbf r$ and $\mathbf r'$, and $i^k(-i)^k=1$, so $j_0(qs)=\sum_k(2k+1)j_k(qr)j_k(qr')P_k(\cos\gamma)$. The Slater integral $F^k$ is the coefficient of $P_k$ integrated over both radial densities:

$$F^k[W]=(2k+1)\frac2\pi\int_0^\infty\! dq\,\varepsilon^{-1}(q)\rho_k(q)^2,\qquad \rho_k(q)=\int r^2R^2j_k(qr)\,dr .$$

The fraction that reproduces the screened integral is therefore an average,

$$\alpha_k=\frac{F^k[W]}{F^k[v]}=\int_0^\infty\! w_k(q)\,\varepsilon^{-1}(q)\,dq,\qquad w_k=\frac{\rho_k^2}{\int\rho_k^2\,dq}\ge0 .$$

The point $q=0$ has no special weight. Since $\rho_0(0)=1$, the weight there is the finite number $w_0(0)=2/(\pi F^0[v])$. Since $j_k(x)\propto x^k$ at small $x$, the weights $w_2$ and $w_4$ vanish as $q^4$ and $q^8$.

Two combinations are needed. Let $X_{mm'}=(mm'|W|m'm)$. For a full same-spin shell, $\sum_{m'}Y_{m'}(\Omega)Y_{m'}(\Omega')=(5/4\pi)P_2(\cos\gamma)$ makes the exchange operator rotationally invariant, so $K=\sum_{m'}X_{mm'}$ is the same for every $m$ and equals its average over $m$:

$$K=\frac15\sum_kF^k\Big(\frac{5}{4\pi}\Big)^2\,4\pi\cdot2\pi\int_{-1}^1P_2^2P_k\,dx=\sum_kF^kc_k,\qquad c_k=\frac52\int_{-1}^1P_2^2P_k\,dx .$$

With $P_2^2=\frac15+\frac27P_2+\frac{18}{35}P_4$ and $\int P_k^2dx=2/(2k+1)$ one finds $c_0=1$, $c_2=\frac52\cdot\frac27\cdot\frac25=\frac27$, $c_4=\frac52\cdot\frac{18}{35}\cdot\frac29=\frac27$, so $K=F^0+\frac27(F^2+F^4)$.

For the $z^2$ orbital the angular density $(5/4\pi)P_2(\cos\theta)^2$ is axial, so the addition theorem reduces $P_k(\cos\gamma)$ to $P_k(\cos\theta)P_k(\cos\theta')$, each factor integrates to $c_k$, and the self integral is $S=\sum_kc_k^2F^k=F^0+\frac4{49}(F^2+F^4)$. Analytic integrals for the orbital used below give the same value for the other four real orbitals.

Now empty one orbital $h$ and keep the other four of that spin filled. The exchange operator has the diagonal element $-(K-S)$ for the empty orbital and $-(K-X_{mh})$ for a filled orbital $m$. For some choices of $h$ it also mixes filled orbitals with each other, which leaves their mean energy unchanged. The difference is $S-X_{mh}$. The mean of $X_{mh}$ over the four is $(K-S)/4=\frac14\big(\frac27-\frac4{49}\big)(F^2+F^4)=\frac5{98}(F^2+F^4)$, so the mean splitting is

$$\Delta_x=F^0+\Big(\frac{8}{98}-\frac{5}{98}\Big)(F^2+F^4)=F^0+\frac3{98}(F^2+F^4).$$

This is the cleaner comparison. The Coulomb hole is the constant $-V_p/2$, with $V_p=\frac2\pi\int(1-\varepsilon^{-1})dq$ from the formula for $W(s)$ at $s=0$, and it splits nothing. The local potentials of the hybrid act alike on all orbitals of one spin: their spherical part gives one matrix element for all $m$, and what splitting they give comes from their $l=2$ and $l=4$ components. The $F^0$ term in $\Delta_x$ comes from the nonlocal operator. The quantity $K$ is different: the semilocal remainder of weight $1-a$ also shifts a full shell, so a deficit in $K$ is not by itself an error in the level position.

## The dielectric model

For an electron gas of density $n$, with occupations $f_{\mathbf k}$ and $\Delta=\mathbf k\cdot\mathbf q+q^2/2$, the random-phase dielectric function is $1+(4\pi/q^2)\sum_{\mathbf k\sigma}f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})\,2\Delta/(\Delta^2-\omega^2)$, with the sum taken per unit volume. The numerator is the oscillator strength and the denominator holds the transition energy. The Levine–Louie model keeps each strength and raises each transition energy to $\sqrt{\Delta^2+E^2}$. At $\omega=0$,

$$\varepsilon(q)=1+\frac{4\pi}{q^2}\sum_{\mathbf k\sigma}f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})\frac{2\Delta}{\Delta^2+E^2},$$

which is the Lindhard function at the imaginary frequency $iE$. Every term has $\Delta>0$, so $\varepsilon\ge1$.

For any odd function $g(\Delta)$ the sum of $f_{\mathbf k}f_{\mathbf k+\mathbf q}\,g(\Delta)$ vanishes, because $\mathbf k\to-\mathbf k-\mathbf q$ leaves the product of occupations unchanged and reverses $\Delta$. The factor $1-f_{\mathbf k+\mathbf q}$ may then be dropped. Applied to $g=2\Delta$, where $\mathbf k\cdot\mathbf q$ averages to zero, this gives the f-sum rule $\sum f(1-f)2\Delta=nq^2$. With $\omega_p^2=4\pi n$,

$$\varepsilon(q)-1=\omega_p^2\Big\langle\frac1{\Delta^2+E^2}\Big\rangle_q ,$$

where the average uses the positive normalized weights $f(1-f)2\Delta/nq^2$. As $q\to0$ all $\Delta\to0$, so $\varepsilon_\infty=1+\omega_p^2/E^2$. The parameter $E$ is thus an average, Penn-type gap fixed by $\varepsilon_\infty$ and $n$, not the minimum gap; "small gap" enters this model through large $\varepsilon_\infty$.

For the closed form, slice the Fermi sphere at $k_z=k_Fx$, with area $\pi k_F^2(1-x^2)$, and set $z=q/2k_F$, $u=E/qk_F$, so that $\Delta=qk_F(x+z)$. The sum is $\frac{2}{8\pi^3}\pi k_F^3\frac{2}{qk_F}I=\frac{k_F^2}{2\pi^2q}I$ with $I=\int_{-1}^1(1-x^2)\frac{x+z}{(x+z)^2+u^2}dx$. Multiplying by $4\pi/q^2$ and using $q_{TF}^2=4k_F/\pi$ gives $\varepsilon=1+(q_{TF}^2/q^2)f$ with $f=I/4z$. Put $y=x+z$, so $1-x^2=1-z^2+2zy-y^2$. Using $y^2/(y^2+u^2)=1-u^2/(y^2+u^2)$, the integrand becomes

$$(1-z^2+u^2)\frac{y}{y^2+u^2}+2z-\frac{2zu^2}{y^2+u^2}-y .$$

From $y=z-1$ to $z+1$ the polynomial terms give $4z-2z=2z$, and after division by $4z$

$$f=\frac12+\frac{1-z^2+u^2}{8z}\ln\frac{(z+1)^2+u^2}{(z-1)^2+u^2}-\frac u2\Big[\arctan\frac{1+z}u+\arctan\frac{1-z}u\Big].$$

This form and the sum rule were tested against direct quadrature of the Pauli-restricted sum.

## Two bounds

Dropping $\Delta^2$ from the denominator enlarges every term, so $\varepsilon(q)<\varepsilon_\infty$ for $q>0$. Dropping $E^2$ also enlarges every term, so $\varepsilon(q)$ lies below the static Lindhard function, for which $f=\frac12+\frac{1-z^2}{4z}\ln\big|\frac{1+z}{1-z}\big|$. For $z>1$ the second term is negative. For $z<1$, $\ln\frac{1+z}{1-z}=2\sum_{p\ge0}z^{2p+1}/(2p+1)$ gives a second term $\frac12+\frac12\sum_{p\ge1}z^{2p}\big(\frac1{2p+1}-\frac1{2p-1}\big)$, so $f=1-\sum_{p\ge1}z^{2p}/(4p^2-1)\le1$. Hence

$$\varepsilon^{-1}(q)\ \ge\ \max\Big[\frac1{\varepsilon_\infty},\ \frac{q^2}{q^2+q_{TF}^2}\Big].$$

Averaging with $w_k\ge0$ gives, in this model and for any radial function,

$$\alpha_k>\frac1{\varepsilon_\infty},\qquad \alpha_k\ge\alpha_k^{\rm metal}\ge\alpha_k^{TF}=\int\! w_k\,\frac{q^2}{q^2+q_{TF}^2}\,dq>0 .$$

The first inequality is the underestimate. The second makes it a small-gap problem: the floor $\alpha_k^{TF}$ does not contain $E$, so $\alpha_k\varepsilon_\infty\ge\alpha_k^{TF}\varepsilon_\infty$ diverges as $E\to0$ at fixed $n$. Each term of $\varepsilon$ falls as $E$ grows, so $\alpha_k$ rises monotonically with $E$ from its metallic value.

The same bound limits the energy that screening can remove. Since $|j_0|\le1$, $\rho_0^2\le1$, and since $1-\varepsilon^{-1}\ge0$,

$$F^0[v]-F^0[W]=\frac2\pi\int(1-\varepsilon^{-1})\rho_0^2\,dq\ \le\ V_p\ \le\ \frac2\pi\int\frac{q_{TF}^2\,dq}{q^2+q_{TF}^2}=q_{TF}.$$

The ceiling $V_p$ belongs to the host alone. The global fraction removes $(1-1/\varepsilon_\infty)F^0[v]$, which grows without limit as the orbital shrinks; its own $V_p$, the integral of a constant, diverges.

## Where the macroscopic value holds

The odd function $2\Delta^3$ gives the second moment. With $\langle k_z\rangle=\langle k_z^3\rangle=0$ and $\langle k_z^2\rangle=k_F^2/5$ over the sphere, the mean of $\Delta^3$ is $3q^2\frac{k_F^2}5\frac{q^2}2+\frac{q^6}8$, and multiplication by $2n/nq^2$ gives $\langle\Delta^2\rangle_q=\frac35k_F^2q^2+\frac14q^4$. For $qk_F\ll E$, expand $1/(\Delta^2+E^2)\simeq E^{-2}-\Delta^2E^{-4}$. To order $q^2$, $\varepsilon=\varepsilon_\infty-\frac35k_F^2q^2\omega_p^2/E^4$, and inverting,

$$\varepsilon^{-1}\simeq\frac1{\varepsilon_\infty}+\frac35\frac{k_F^2\,\omega_p^2}{E^4\varepsilon_\infty^2}q^2 .$$

Now $\omega_p^2/E^4=(\varepsilon_\infty-1)^2/\omega_p^2$, and $n=k_F^3/3\pi^2$ gives $\omega_p^2=4k_F^3/3\pi=k_F^2q_{TF}^2/3$. Therefore

$$\varepsilon^{-1}\simeq\frac1{\varepsilon_\infty}+\beta q^2,\qquad \beta=\frac95\,\frac{(1-1/\varepsilon_\infty)^2}{q_{TF}^2}.$$

The correction is small relative to $1/\varepsilon_\infty$ for $q\ll q^*=(\beta\varepsilon_\infty)^{-1/2}$. For large $\varepsilon_\infty$, $\beta$ saturates and $q^*\propto\varepsilon_\infty^{-1/2}$. The share of $w_0$ inside this window is about $w_0(0)q^*=2q^*/\pi F^0[v]$ when $q^*$ is small against the inverse orbital radius, so it shrinks in the same way. The expansion itself needs $q\ll E/k_F=q_{TF}/\sqrt{3(\varepsilon_\infty-1)}$. At $E=0$ it has no range: there $f\to1$ and $\varepsilon^{-1}\simeq q^2/q_{TF}^2$, with coefficient $1$ in place of $9/5$, so the limits $q\to0$ and $E\to0$ do not commute.

Orbital size enters by scaling. For $R_\lambda(r)=\lambda^{-3/2}R(r/\lambda)$ the substitution $r=\lambda r'$ gives $\rho_0^\lambda(q)=\rho_0(\lambda q)$, so $F^0[v]\to F^0[v]/\lambda$ and $\alpha_0(\lambda)=\int w_0(q)\,\varepsilon^{-1}(q/\lambda)\,dq$. For large $\lambda$,

$$\alpha_0\simeq\frac1{\varepsilon_\infty}+\frac{\beta\langle q^2\rangle}{\lambda^2},\qquad\langle q^2\rangle=\frac{1}{F^0[v]}\frac2\pi\int q^2\rho_0^2\,dq=\frac{\int r^2R^4dr}{F^0[v]},$$

the last step using $\frac2\pi\int q^2j_0(qr)j_0(qr')dq=\delta(r-r')/r^2$. For any $\lambda$ the energy bound divided by $F^0[v]/\lambda$ gives $1-\alpha_0\le\lambda V_p/F^0[v]\le\lambda q_{TF}/F^0[v]$. At finite $\varepsilon_\infty$ the fraction $1/\varepsilon_\infty$ is the limit for an extended charge distribution, and the full Fock term is the limit for a point-like one. The coefficient $\beta$, the large-$\lambda$ law at $\lambda=1000$ and the bound with $q_{TF}$ at $\lambda=0.01$ were tested numerically.

## The number

The orbital is the 3d function of the free Cu⁺ ion, $3d^{10}$, at the nonrelativistic restricted Hartree–Fock level in the def2-TZVP basis. This leaves out correlation, relativity, basis-set completeness and any change of the orbital in a crystal or on making a hole. Its root-mean-square radius is 0.60 Å, and $F^0,F^2,F^4=26.187,\ 11.789,\ 7.275$ eV. With $F^2+F^4=19.064$ eV,

$$K=26.187+\tfrac27(19.064)=31.634\ \text{eV},\qquad\Delta_x=26.187+\tfrac3{98}(19.064)=26.771\ \text{eV}.$$

The host has round model parameters, $n=0.2$ Å$^{-3}$ and $\varepsilon_\infty=20$, and stands for no particular material. Then $k_F=1.809$ Å$^{-1}$, $q_{TF}=2.0864$ Å$^{-1}$, $\hbar\omega_p=16.606$ eV and $E=16.606/\sqrt{19}=3.81$ eV. All values are listed in the numerical output below; three decimals are kept so that the arithmetic can be followed, and the model itself deserves about two figures.

The curvature is $\beta=1.8\times0.95^2/2.0864^2=0.373$ Å$^2$, so $q^*=(0.3732\times20)^{-1/2}=0.366$ Å$^{-1}$. The full function reaches $2/\varepsilon_\infty$ at 0.400 Å$^{-1}$, a point outside the range $q\ll2.0864/\sqrt{57}=0.28$ Å$^{-1}$ of the quadratic law, so $q^*$ is a scale and not a prediction of that point. At 0.25 Å$^{-1}$ the law gives $0.05+0.3732\times0.0625=0.073$ against 0.071. The share of $w_0$ below 0.400 Å$^{-1}$ is 0.139. The estimate $2q/\pi F^0$ reproduces it: $e^2q_{TF}=30.043$ eV gives $e^2=30.043/2.0864=14.40$ eV Å, and $2\times0.3997\times14.40/(\pi\times26.187)=0.140$.

| $q$ (Å$^{-1}$) | $\varepsilon_\infty=4$ | $\varepsilon_\infty=20$ | metal |
|---|---|---|---|
| 0.25 | 0.264 | 0.071 | 0.014 |
| 1.0 | 0.419 | 0.271 | 0.191 |
| 2.0 | 0.653 | 0.568 | 0.508 |
| 4.0 | 0.921 | 0.915 | 0.913 |
| 8.0 | 0.995 | 0.995 | 0.995 |

The table gives $\varepsilon^{-1}(q)$. The three hosts differ by large factors at 0.25 Å$^{-1}$ and by less than 0.01 at 4 Å$^{-1}$. The mean wavevectors of $w_0,w_2,w_4$ are 1.94, 7.60 and 13.1 Å$^{-1}$. The value of $\varepsilon^{-1}$ at the mean of $w_0$, 0.553, is not $\alpha_0$, since the function is far from linear across the weight; the integral has to be done.

It gives $F^0,F^2,F^4=12.341,\ 11.306,\ 7.242$ eV, so $\alpha_0=12.341/26.187=0.471$, $\alpha_2=0.959$ and $\alpha_4=0.995$. As a test by another road, $1-\varepsilon^{-1}$ was expanded in Gaussians of $q$ and evaluated with analytic attenuated two-electron integrals; this gives $\alpha_0=0.4712$ against 0.4713, within the largest fit residual 0.0024, which bounds the difference because the weights are positive. With $F^2+F^4=18.548$ eV,

$$K[W]=12.341+5.299=17.640\ \text{eV},\qquad\Delta_x[W]=12.341+0.568=12.909\ \text{eV}.$$

The global fraction gives $31.634/20=1.582$ eV and $26.771/20=1.339$ eV. For the splitting this is 0.049 hartree against 0.474 hartree, about a tenth of the screened value; the matching fractions would be 0.48 for $\Delta_x$ and 0.56 for $K$, not 0.05. No single fraction matches all three integrals. The global hybrid scales $F^2$ and $F^4$, which set the exchange between different d orbitals, by 0.05, where this model leaves them within about 4 % of their bare values.

The energy bound shows the same thing. The host has $V_p=18.485$ eV, below its ceiling of 30.043 eV, and removes 13.846 eV from $F^0$. The global fraction removes $0.95\times26.187=24.878$ eV, more than this host can remove from the $F^0$ of any normalized spherical charge.

| $\varepsilon_\infty$ | $E$ (eV) | $1/\varepsilon_\infty$ | $\alpha_0$ | $\alpha_0\varepsilon_\infty$ |
|---|---|---|---|---|
| 4 | 9.59 | 0.250 | 0.577 | 2.3 |
| 10 | 5.54 | 0.100 | 0.501 | 5.0 |
| 20 | 3.81 | 0.050 | 0.471 | 9.4 |
| 40 | 2.66 | 0.025 | 0.453 | 18 |
| metal | 0 | 0 | 0.418 | diverges |

The fraction $\alpha_0$ falls toward the metallic 0.418, which lies above the Thomas–Fermi bound 0.384. Over the same range $\alpha_2$ moves from 0.964 to 0.955 and $\alpha_4$ from 0.9957 to 0.9953; the order $\alpha_0<\alpha_2<\alpha_4$ was tested for these five hosts and is not proved in general. The table also qualifies the premise of the question. The absolute deficit $\alpha_0-1/\varepsilon_\infty$ is 0.327, 0.401, 0.421, 0.428 and 0.418 down the rows. It is already large at $\varepsilon_\infty=4$, changes little beyond 10, and is not monotonic. What is particular to the small gap is the relative error: the global hybrid keeps $1/2.31=43$ % of the screened $F^0$ at $\varepsilon_\infty=4$ and $1/18.13=5.5$ % at 40, and nothing in the metallic limit, where the model still has $0.418\times26.187=10.9$ eV.

Stretching the same orbital at $\varepsilon_\infty=20$ gives $\alpha_0=0.681,\ 0.471,\ 0.266,\ 0.112,\ 0.069,\ 0.0525$ for radii 0.30, 0.60, 1.2, 3.0, 6.0 and 18 Å. With $\langle q^2\rangle=6.325$ Å$^{-2}$ the large-$\lambda$ law gives $0.05+0.3732\times6.325/900=0.0526$ at $\lambda=30$, and 0.074 at $\lambda=10$, where it overshoots the excess over 0.05 by about a fifth. At $\lambda=0.5$ the bound reads $\alpha_0\ge1-0.5\times18.485/26.187=0.647$, and the value is 0.681. In this host a distribution of radius 3 Å still sees twice the macroscopic fraction.

## A range-separated form

A hybrid can carry both limits through $\varepsilon^{-1}=1-(1-1/\varepsilon_\infty)e^{-q^2/4\mu^2}$. Since $4\pi e^{-q^2/4\mu^2}/q^2$ is the transform of $\mathrm{erf}(\mu r)/r$, this is full exchange at short range and the fraction $1/\varepsilon_\infty$ at long range. One way to fix $\mu$ without reference to the orbital is to match $V_p$. With $\int_0^\infty e^{-q^2/4\mu^2}dq=\mu\sqrt\pi$, $V_p=\frac{2}{\sqrt\pi}(1-1/\varepsilon_\infty)\mu$, so

$$\mu=\frac{\sqrt\pi\times18.485}{2\times0.95\times14.40}=1.198\ \text{Å}^{-1}.$$

Analytic integrals then give $\alpha_0=0.447$, $K=17.037$ eV and $\Delta_x=12.271$ eV. Relative to the model values these are low by 5 %, 3 % and 5 %, where the global fraction is low by about 90 %. The agreement in the excess over $1/\varepsilon_\infty$ is lost for a very extended charge: matching $V_p$ fixes the removed energy in the point-like limit, but the small-$q$ coefficient of this form, $(1-1/\varepsilon_\infty)/4\mu^2=0.95/(4\times1.198^2)=0.17$ Å$^2$, is less than half of $\beta$, so in the limit of large radius it gives less than half of that excess. It was computed for this one orbital size and host only.

## Where the argument stops

The formula for $\alpha_k$ holds for any static, isotropic, diagonal $W$. The inequality $\alpha_k>1/\varepsilon_\infty$ needs $\varepsilon(q)\le\varepsilon_\infty$ where $w_k$ is large, or at least on the weighted average of the inverse. The model guarantees it because every transition lies at or above $E$ and sits at $E$ when $q\to0$. In a system whose strength-weighted mean of the inverse squared transition energy rises with $q$, the bound does not follow and the sign of the error has to be computed.

The size of $\alpha_0$ belongs to the model. The host is homogeneous, whereas near a transition-metal site the density is higher and local fields couple different wavevectors. Raising $n$ at fixed $\varepsilon_\infty=20$ is a crude probe of this: $\alpha_0=0.518,\ 0.471,\ 0.428,\ 0.387$ for $n=0.1,\ 0.2,\ 0.4,\ 0.8$ Å$^{-3}$. The screening scale $q_{TF}\propto k_F^{1/2}\propto n^{1/6}$ grows by a factor $\sqrt2$ over this eightfold range, and at the highest density $\alpha_0$ is still nearly eight times 0.05. Screening by the d electrons themselves is absent; transitions within a partly filled shell have form factors of the same kind as the $\rho_k$ above, and their effect on $\alpha_k$ is not bounded by anything derived here. Frequency dependence of $W$, relaxation of the orbital, hybridization with neighbours and the nonspherical part of the semilocal remainder are also left out, so the 12.9 eV is a frozen-orbital matrix element of static screened exchange and not a predicted gap between d levels.

## Numbers as computed

```
Cu+ RHF 3d orbital energy = -22.084 eV
3d rms radius = 0.6002 A
bare F0, F2, F4 = 26.187, 11.789, 7.275 eV
bare K = 31.634 eV, bare Dx = 26.771 eV
mean q of w0 = 1.942 1/A, epsinv there = 0.5532
mean q of w2 = 7.600 1/A, epsinv there = 0.9941
mean q of w4 = 13.131 1/A, epsinv there = 0.9994
<q^2> of w0 = 6.325 1/A^2
host n = 0.20 1/A^3, eps_inf = 20, 1/eps_inf = 0.0500
kF = 1.8092 1/A, qTF = 2.0864 1/A
plasma energy = 16.606 eV, average gap E = 3.810 eV
beta = 0.3732 A^2, (beta eps_inf)^-1/2 = 0.3660 1/A
epsinv = 2/eps_inf at q = 0.3997 1/A, share of w0 below = 0.1390
q = 0.25 1/A: epsinv(eps 4, 20, metal) = 0.2642, 0.0714, 0.0142
q = 0.50 1/A: epsinv(eps 4, 20, metal) = 0.3028, 0.1236, 0.0546
q = 1.00 1/A: epsinv(eps 4, 20, metal) = 0.4189, 0.2709, 0.1908
q = 2.00 1/A: epsinv(eps 4, 20, metal) = 0.6532, 0.5683, 0.5077
q = 4.00 1/A: epsinv(eps 4, 20, metal) = 0.9207, 0.9147, 0.9131
q = 8.00 1/A: epsinv(eps 4, 20, metal) = 0.9952, 0.9952, 0.9952
screened F0, F2, F4 = 12.341, 11.306, 7.242 eV
K: screened 17.640 eV, bare/eps_inf 1.582 eV
Dx: screened 12.909 eV, bare/eps_inf 1.339 eV
Dx in hartree: screened 0.4744, bare/eps_inf 0.0492
alpha_K = 0.5576, alpha_Dx = 0.4822
alpha_0 from analytic integrals = 0.4712, fit residual = 2.4e-03
Vp = 18.485 eV, bound e^2 qTF = 30.043 eV, F0-Vp = 7.702 eV
removed from F0: model 13.846 eV, global 24.878 eV
range-separated mu = 1.1976 1/A, alpha_0 = 0.4467
range-separated K = 17.037 eV, Dx = 12.271 eV
eps_inf 4: E 9.59 eV, 1/eps 0.250, alpha0,2,4 0.5769 0.9644 0.9957, alpha0*eps 2.31
eps_inf 10: E 5.54 eV, 1/eps 0.100, alpha0,2,4 0.5010 0.9607 0.9955, alpha0*eps 5.01
eps_inf 20: E 3.81 eV, 1/eps 0.050, alpha0,2,4 0.4713 0.9591 0.9955, alpha0*eps 9.43
eps_inf 40: E 2.66 eV, 1/eps 0.025, alpha0,2,4 0.4532 0.9579 0.9954, alpha0*eps 18.13
eps_inf inf: E 0.00 eV, 1/eps 0.000, alpha0,2,4 0.4181 0.9552 0.9953, alpha0*eps inf
Thomas-Fermi bound alpha0,2,4 = 0.3842 0.8853 0.9596
n = 0.1 1/A^3, eps_inf 20: alpha0,2,4 = 0.5178 0.9750 0.9977
n = 0.2 1/A^3, eps_inf 20: alpha0,2,4 = 0.4713 0.9591 0.9955
n = 0.4 1/A^3, eps_inf 20: alpha0,2,4 = 0.4275 0.9362 0.9912
n = 0.8 1/A^3, eps_inf 20: alpha0,2,4 = 0.3871 0.9061 0.9837
size factor 0.5: rms 0.30 A, alpha0 = 0.6814
size factor 1.0: rms 0.60 A, alpha0 = 0.4713
size factor 2.0: rms 1.20 A, alpha0 = 0.2662
size factor 5.0: rms 3.00 A, alpha0 = 0.1116
size factor 10.0: rms 6.00 A, alpha0 = 0.0694
size factor 30.0: rms 18.01 A, alpha0 = 0.0525
```
